# Can achiral Pca2₁ hafnia show optical activity?: a program that tests the result

```python
"""
Result under test: achiral mm2 crystals such as Pca2_1 HfO2 can be optically
active; the symmetric gyration tensor has one independent component, ab.
Definition: inverse permittivity eta(k) = eta0 - i e_ijm zeta_ml k_l,
with e_ijm the permutation symbol, k the wave vector, zeta a length.
Only s.zeta.s acts on a wave with normal s. On an optic axis the rotation
per length is 2 pi^2 n^4 (s.zeta.s) / wavelength^2.
Axes 0, 1, 2 are a, b, c; c is polar. Internal lengths are in angstrom;
polarizabilities are Gaussian polarizability volumes in cubic angstrom.
The response is computed from interacting point dipoles on the ions.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.special import erfc

PI = np.pi
EYE = np.eye(3)
LEVI = np.zeros((3, 3, 3))
for i, j, m in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    LEVI[i, j, m] = 1
    LEVI[j, i, m] = -1


# ---------- symmetry: count allowed symmetric axial tensor components ----------
def turn(order):
    c, s = np.cos(2 * PI / order), np.sin(2 * PI / order)
    return np.array([[c, -s, 0], [s, c, 0], [0, 0, 1.0]])


def allowed_components(generators):
    rows = []
    for R in generators:
        columns = []
        for i in range(3):
            for j in range(i, 3):
                S = np.zeros((3, 3))
                S[i, j] = S[j, i] = 1
                columns.append((np.linalg.det(R) * R @ S @ R.T - S).ravel())
        rows.append(np.array(columns).T)
    return 6 - np.linalg.matrix_rank(np.vstack(rows), tol=1e-9)


two_x = np.diag([1.0, -1, -1])
mirror_x, mirror_y, mirror_z = (np.diag(v) for v in
                                ([-1.0, 1, 1], [1.0, -1, 1], [1.0, 1, -1]))
diagonal_three = np.array([[0.0, 0, 1], [1, 0, 0], [0, 1, 0]])
chiral = {
    "1": [EYE], "2": [turn(2)], "222": [turn(2), two_x], "4": [turn(4)],
    "422": [turn(4), two_x], "3": [turn(3)], "32": [turn(3), two_x],
    "6": [turn(6)], "622": [turn(6), two_x],
    "23": [turn(2), diagonal_three], "432": [turn(4), diagonal_three]}
achiral = {
    "m": [mirror_z], "mm2": [mirror_x, mirror_y], "4mm": [turn(4), mirror_x],
    "-4": [-turn(4)], "-42m": [-turn(4), two_x], "3m": [turn(3), mirror_x],
    "6mm": [turn(6), mirror_x], "-6": [-turn(6)],
    "-6m2": [-turn(6), mirror_x], "-43m": [-turn(4), diagonal_three]}
chiral_count = {name: allowed_components(g) for name, g in chiral.items()}
achiral_count = {name: allowed_components(g) for name, g in achiral.items()}
active_achiral = [name for name, count in achiral_count.items() if count > 0]
assert all(count > 0 for count in chiral_count.values())
assert set(active_achiral) == {"m", "mm2", "-4", "-42m"}
assert achiral_count["mm2"] == 1


# ---------- point-dipole response of a crystal at finite wave vector ----------
INTEGERS = np.arange(-3, 4)
SHIFTS = np.array(np.meshgrid(INTEGERS, INTEGERS, INTEGERS)).reshape(3, -1).T
INTEGERS = np.arange(-6, 7)
WAVES = np.array(np.meshgrid(INTEGERS, INTEGERS, INTEGERS)).reshape(3, -1).T
WAVES = WAVES[np.any(WAVES != 0, axis=1)]


def dipole_coupling(fractions, cell, k, split=0.6):
    """Ewald sum of the dipole field, macroscopic field removed."""
    count, volume = len(fractions), np.prod(cell)
    position = fractions * cell
    rho = position[:, None] - position[None]
    d = rho[:, :, None, :] - SHIFTS * cell
    r = np.linalg.norm(d, axis=-1)
    other = r > 1e-9
    r = np.where(other, r, 1.0)
    gauss = 2 * split / np.sqrt(PI) * np.exp(-(split * r)**2)
    tail = erfc(split * r)
    weight = np.exp(-1j * (d @ k)) * other
    radial = weight * (3 * tail / r**5 + gauss * (3 / r**4 + 2 * split**2 / r**2))
    scalar = (weight * (tail / r**3 + gauss / r**2)).sum(axis=2)
    Q = np.einsum("mnri,mnrj->mnij", radial[..., None] * d, d)
    Q = Q - scalar[:, :, None, None] * EYE
    G = 2 * PI * WAVES / cell
    K = G + k
    K2 = (K**2).sum(axis=1)
    factor = -4 * PI / volume * np.exp(-K2 / (4 * split**2)) / K2
    KK = (factor[:, None, None] * K[:, :, None] * K[:, None, :]).reshape(-1, 9)
    phase = np.exp(1j * (rho.reshape(-1, 3) @ G.T))
    Q = Q + (phase @ KK).reshape(count, count, 3, 3)
    # second-order remainder left when the macroscopic field is removed
    Q = Q + 4 * PI / volume * np.outer(k, k) / (4 * split**2)
    for atom in range(count):
        Q[atom, atom] += 4 * split**3 / (3 * np.sqrt(PI)) * EYE
    return Q.transpose(0, 2, 1, 3).reshape(3 * count, 3 * count)


def permittivity(crystal, k, split=0.6):
    fractions, cell, alpha = crystal
    matrix = np.diag(np.repeat(1 / alpha, 3)) - dipole_coupling(
        fractions, cell, k, split)
    response = np.linalg.inv(matrix).reshape(len(alpha), 3, len(alpha), 3)
    return EYE + 4 * PI * response.sum(axis=(0, 2)) / np.prod(cell)


def gyration(crystal, split=0.6, step=1e-3):
    slope = np.zeros((3, 3, 3), complex)
    for axis in range(3):
        k = step * EYE[axis]
        slope[:, :, axis] = (np.linalg.inv(permittivity(crystal, k, split))
                             - np.linalg.inv(permittivity(crystal, -k, split))
                             ) / (2 * step)
    assert np.abs(slope + slope.transpose(1, 0, 2)).max() < 1e-8
    zeta = 0.5j * np.einsum("ijm,ijl->ml", LEVI, slope)
    assert np.abs(zeta.imag).max() < 1e-8
    return zeta.real


def sym_ab(zeta):
    return (zeta[0, 1] + zeta[1, 0]) / 2


# simple cubic lattice must reproduce the Clausius-Mossotti relation
cubic_alpha, cubic_edge = 2.0, 3.0
simple = (np.zeros((1, 3)), np.full(3, cubic_edge), np.array([cubic_alpha]))
x = 4 * PI * cubic_alpha / (3 * cubic_edge**3)
assert np.allclose(permittivity(simple, np.zeros(3)),
                   (1 + 2 * x) / (1 - x) * EYE, atol=1e-8)

# ---------- HfO2 model ----------
CELL = np.array([5.23, 5.01, 5.05])
ALPHA_HF, ALPHA_O = 0.6, 1.8
HF = np.array([0.033, 0.267, 0.0])


def build(hf, o1, o2, cell=CELL, alpha_hf=ALPHA_HF, alpha_o=ALPHA_O):
    atoms = []
    for x, y, z in (hf, o1, o2):
        atoms += [[x, y, z], [-x, -y, z + .5], [x + .5, -y, z], [.5 - x, y, z + .5]]
    return np.array(atoms), cell, np.repeat([alpha_hf, alpha_o, alpha_o], 4)


def oxygens(along_a, along_c):
    """Mode amplitudes: (0,0) is Pbcm, (1,1) and (-1,-1) the two polar states."""
    return (np.array([0.25 - 0.115 * along_a, 0.067, 0.25 + 0.10 * along_c]),
            np.array([0.25 - 0.015 * along_a, 0.535, 0.25]))


O1, O2 = oxygens(1, 1)
hafnia = build(HF, O1, O2)
separation = hafnia[0][0] - hafnia[0][4:]
bonds = np.linalg.norm((separation[:, None] + SHIFTS) * CELL, axis=-1).ravel()
bonds = np.sort(bonds[bonds < 2.5])
assert len(bonds) == 7 and bonds[0] > 1.9
stability = np.linalg.eigvalsh(np.diag(np.repeat(1 / hafnia[2], 3))
                               - dipole_coupling(hafnia[0], CELL, np.zeros(3)))
assert stability[0] > 0

eps0 = permittivity(hafnia, np.zeros(3)).real
assert np.abs(eps0 - np.diag(np.diag(eps0))).max() < 1e-8
eta0 = 1 / np.diag(eps0)
index = np.sqrt(np.diag(eps0))
zeta = gyration(hafnia)
zab = sym_ab(zeta)
forbidden = zeta.copy()
forbidden[0, 1] = forbidden[1, 0] = 0
assert np.abs(forbidden).max() < 1e-8 and abs(zab) > 1e-6
assert np.allclose(zeta, gyration(hafnia, split=0.55), atol=1e-8)

# definition through permittivity: zeta = eps0 beta / det(eps0)
step = 1e-3
slope_eps = np.stack([(permittivity(hafnia, step * v)
                       - permittivity(hafnia, -step * v)) / (2 * step)
                      for v in EYE], axis=2)
beta = (-0.5j * np.einsum("ijm,ijl->ml", LEVI, slope_eps)).real
assert np.allclose(zeta, eps0 @ beta / np.linalg.det(eps0), atol=1e-7)

# reversal, Pbcm state, and addition of small mode displacements
reversed_zab = sym_ab(gyration(build(HF, *oxygens(-1, -1))))
half_zab = sym_ab(gyration(build(HF, *oxygens(.5, .5))))
centre_zeta = gyration(build(HF, *oxygens(0, 0)))
assert abs(reversed_zab + zab) < 1e-8
assert np.abs(centre_zeta).max() < 1e-8
small = 0.1
small_a = sym_ab(gyration(build(HF, *oxygens(small, 0))))
small_c = sym_ab(gyration(build(HF, *oxygens(0, small))))
small_both = sym_ab(gyration(build(HF, *oxygens(small, small))))
# five percent covers terms cubic in the displacement
assert abs(small_both - small_a - small_c) < .05 * (abs(small_a) + abs(small_c))

# polar fluorite with a fourfold axis: polar, yet no symmetric gyration
polar_4mm = build([0, .25, 0], [.25, 0, .30], [.25, .5, .30], np.full(3, 5.1))
zeta_4mm = gyration(polar_4mm)
assert np.abs(zeta_4mm + zeta_4mm.T).max() < 1e-8


# ---------- wave equation for all three electric-field components ----------
def modes(eps_of_k, s, wavelength):
    projector, n = EYE - np.outer(s, s), 2.0
    for _ in range(5):
        eps = eps_of_k(2 * PI * n / wavelength * s)
        values, E = eigh(projector, eps)
        n = np.mean(values[1:]**-0.5)
    D = eps @ E[:, 1:]
    return values[1:]**-0.5, D / np.linalg.norm(D, axis=0), n


def sine_double_ellipticity(D, s):
    return np.imag(s @ np.cross(D.conj(), D))


def rotation(n, gyration_scalar, wavelength):
    return 2 * PI**2 * n**4 * gyration_scalar / wavelength**2


WAVELENGTH = 6330.0
TO_DEG_MM = 1e7 * 180 / PI
s45 = np.array([1.0, 1, 0]) / np.sqrt(2)
u = EYE[2]
v = np.cross(s45, u)
half_difference = abs(eta0[2] - (eta0[0] + eta0[1]) / 2) / 2


def real_crystal(k):
    return permittivity(hafnia, k)


# a long test wavelength suppresses second-order spatial dispersion
n_long, D_long, mean_long = modes(real_crystal, s45, 10 * WAVELENGTH)
kappa_long = 2 * PI * mean_long / (10 * WAVELENGTH) * zab
predicted = np.sin(np.arctan(kappa_long / half_difference))
assert np.isclose(sine_double_ellipticity(D_long[:, 1], s45), predicted, rtol=.01)

n45, D45, mean45 = modes(real_crystal, s45, WAVELENGTH)
kappa45 = 2 * PI * mean45 / WAVELENGTH * zab
chi_formula = np.degrees(np.arctan(kappa45 / half_difference) / 2)
chi_full = np.degrees(np.arcsin(sine_double_ellipticity(D45[:, 1], s45)) / 2)
rho45 = rotation(mean45, zab, WAVELENGTH)

FILM = 100.0
amplitudes = D45.conj().T @ u
field = D45 @ (amplitudes * np.exp(2j * PI * n45 * FILM / WAVELENGTH))
film_turn = np.real((v @ field) * np.conj(u @ field)) / abs(u @ field)**2
# three percent covers the unequal indices of the two modes
assert np.isclose(film_turn, rho45 * FILM, rtol=.03)


# ---------- optic axes of the model and of a hypothetical index ordering ----------
def optic_axis(eta):
    low, middle, high = np.argsort(eta)
    V = np.arctan(np.sqrt((eta[high] - eta[middle]) / (eta[middle] - eta[low])))
    return np.cos(V) * EYE[low] + np.sin(V) * EYE[high], V, middle


axis_real, V_real, middle_real = optic_axis(eta0)
rho_real = rotation(index[middle_real], axis_real @ zeta @ axis_real, WAVELENGTH)

ordered = np.sort(eta0)
eta_model = np.array([ordered[0], ordered[2], ordered[1]])
axis_model, V_model, middle_model = optic_axis(eta_model)
assert middle_model == 2
n_model = eta_model[2]**-0.5


def model_crystal(k):
    return np.linalg.inv(np.diag(eta_model)
                         - 1j * np.einsum("ijm,ml,l->ij", LEVI, zeta, k))


rho_model = rotation(n_model, axis_model @ zeta @ axis_model, WAVELENGTH)
second_axis = axis_model * np.array([1, -1, 1])
rho_second = rotation(n_model, second_axis @ zeta @ second_axis, WAVELENGTH)
for direction, expected in ((axis_model, rho_model), (second_axis, rho_second)):
    n_pair, D_pair, _ = modes(model_crystal, direction, WAVELENGTH)
    handedness = np.sign(sine_double_ellipticity(D_pair[:, 1], direction))
    measured = handedness * PI * abs(n_pair[0] - n_pair[1]) / WAVELENGTH
    assert np.isclose(measured, expected, rtol=1e-3)

width = 2 * (2 * PI * n_model / WAVELENGTH) * abs(zab) / (ordered[2] - ordered[0])
tilt = width / 10
tangent = np.cross(EYE[2], axis_model)
tilted = np.cos(tilt) * axis_model + np.sin(tilt) * tangent
_, D_tilted, _ = modes(model_crystal, tilted, 10 * WAVELENGTH)
assert np.isclose(abs(sine_double_ellipticity(D_tilted[:, 1], tilted)),
                  np.sqrt(.5), rtol=.02)

# ---------- sensitivity and neglected effects ----------
def percent_change(crystal):
    return 100 * (sym_ab(gyration(crystal)) / zab - 1)


change_o = percent_change(build(HF, O1, O2, alpha_o=1.1 * ALPHA_O))
change_hf = percent_change(build(HF, O1, O2, alpha_hf=1.5 * ALPHA_HF))
change_x = percent_change(build(HF, O1 + [.01, 0, 0], O2))
change_z = percent_change(build(HF, O1 + [0, 0, .01], O2))
k45 = 2 * PI * mean45 / WAVELENGTH * s45
second_order = np.abs(np.linalg.inv(real_crystal(k45)).real - np.diag(eta0)).max()
echo = ((mean45 - 1) / (mean45 + 1))**2
photon = const.h * const.c / (WAVELENGTH * 1e-10 * const.e)
polarization = (-2 * 4 * 0.10 * CELL[2] / np.prod(CELL)
                * const.e * 1e20 * 1e2)

# ---------- output ----------
names = "abc"
print("chiral classes with gyration:", sum(c > 0 for c in chiral_count.values()))
print("achiral classes with gyration:", ", ".join(active_achiral))
print("independent components in mm2:", achiral_count["mm2"])
print("cell edges a, b, c (nm):", np.round(CELL / 10, 4))
for label, site in (("Hf", HF), ("O1", O1), ("O2", O2)):
    print(f"fractional coordinates {label}:", np.round(site, 4))
print(f"polarizability volumes Hf, O (A^3): {ALPHA_HF}, {ALPHA_O}")
print(f"Hf-O bonds: {len(bonds)}, from {bonds[0]/10:.4f} to {bonds[-1]/10:.4f} nm")
print(f"formal-charge polarization along c, from the model's Pbcm state: {polarization:.1f} uC/cm2")
print(f"wavelength: {WAVELENGTH/10:.0f} nm; photon energy: {photon:.3f} eV")
print("refractive indices a, b, c:", np.round(index, 5))
print("zeta tensor, rows a b c (pm):")
for row in zeta:
    print("  " + "  ".join(f"{100 * value + 0.0:10.6f}" for value in row))
print(f"symmetric zeta_ab: {100*zab:.6f} pm")
print(f"antisymmetric (ab-ba)/2: {50*(zeta[0,1]-zeta[1,0]):.6f} pm")
print(f"symmetric beta_ab (permittivity definition): {100*sym_ab(beta):.5f} pm")
print(f"zeta_ab reversed state: {100*reversed_zab:.6f} pm")
print(f"zeta_ab half amplitude: {100*half_zab:.6f} pm")
print(f"largest zeta element in Pbcm: {100*np.abs(centre_zeta).max():.1e} pm")
print(f"zeta_ab, 0.1 shift along a only: {100*small_a:.6f} pm")
print(f"zeta_ab, 0.1 shift along c only: {100*small_c:.6f} pm")
print(f"zeta_ab, both 0.1 shifts: {100*small_both:.6f} pm")
print(f"polar 4mm: symmetric ab {100*sym_ab(zeta_4mm):.1e} pm, "
      f"antisymmetric {50*(zeta_4mm[0,1]-zeta_4mm[1,0]):.6f} pm")
print("HfO2 model, axis with middle index:", names[middle_real])
print("HfO2 model, optic-axis direction:", np.round(axis_real, 5))
print(f"HfO2 model, optic-axis rotation: {rho_real*TO_DEG_MM:.5f} deg/mm")
print("wave normal halfway between a and b:")
print(f"  mode indices: {n45[0]:.6f}, {n45[1]:.6f}")
print(f"  kappa: {kappa45:.4e}; half eta difference: {half_difference:.4e}")
print(f"  ellipticity angle, formula: {chi_formula:.6f} deg")
print(f"  ellipticity angle, full equation: {chi_full:.6f} deg")
print(f"  gyration rotation rate: {rho45*TO_DEG_MM:.5f} deg/mm")
print(f"  turn in {FILM/10:.0f} nm film: {np.degrees(film_turn)*1e6:.4f} microdeg")
print("hypothetical indices a, b, c:", np.round(eta_model**-0.5, 5))
print(f"  optic axes from a, in ab plane: +/-{np.degrees(V_model):.4f} deg")
print(f"  rotations on the two axes: {rho_model*TO_DEG_MM:.5f}, "
      f"{rho_second*TO_DEG_MM:.5f} deg/mm")
print(f"  angular half-width of nearly circular modes: {np.degrees(width):.6f} deg")
print(f"zeta_ab change, O polarizability +10%: {change_o:.2f} %")
print(f"zeta_ab change, Hf polarizability +50%: {change_hf:.2f} %")
print(f"zeta_ab change, O1 x +0.01: {change_x:.2f} %")
print(f"zeta_ab change, O1 z +0.01: {change_z:.2f} %")
print(f"second-order change of eta, static dipole part: {second_order:.3e}")
print(f"ratio (a/wavelength)^2: {(CELL[0]/WAVELENGTH)**2:.3e}")
print(f"first interface echo, relative amplitude in air: {echo:.4f}")
print("all tests passed")
```

Printed output:

```
chiral classes with gyration: 11
achiral classes with gyration: m, mm2, -4, -42m
independent components in mm2: 1
cell edges a, b, c (nm): [0.523 0.501 0.505]
fractional coordinates Hf: [0.033 0.267 0.   ]
fractional coordinates O1: [0.135 0.067 0.35 ]
fractional coordinates O2: [0.235 0.535 0.25 ]
polarizability volumes Hf, O (A^3): 0.6, 1.8
Hf-O bonds: 7, from 0.2036 to 0.2238 nm
formal-charge polarization along c, from the model's Pbcm state: -48.9 uC/cm2
wavelength: 633 nm; photon energy: 1.959 eV
refractive indices a, b, c: [2.09951 2.15864 2.1137 ]
zeta tensor, rows a b c (pm):
    0.000000   -0.002935   -0.000000
    0.031597   -0.000000    0.000000
   -0.000000   -0.000000    0.000000
symmetric zeta_ab: 0.014331 pm
antisymmetric (ab-ba)/2: -0.017266 pm
symmetric beta_ab (permittivity definition): 0.28058 pm
zeta_ab reversed state: -0.014331 pm
zeta_ab half amplitude: -0.059861 pm
largest zeta element in Pbcm: 1.3e-14 pm
zeta_ab, 0.1 shift along a only: -0.106550 pm
zeta_ab, 0.1 shift along c only: 0.088467 pm
zeta_ab, both 0.1 shifts: -0.019124 pm
polar 4mm: symmetric ab 3.7e-16 pm, antisymmetric 0.314851 pm
HfO2 model, axis with middle index: c
HfO2 model, optic-axis direction: [0.49773 0.86733 0.     ]
HfO2 model, optic-axis rotation: 0.69713 deg/mm
wave normal halfway between a and b:
  mode indices: 2.128457, 2.113702
  kappa: 3.0173e-07; half eta difference: 1.5463e-03
  ellipticity angle, formula: 0.005590 deg
  ellipticity angle, full equation: 0.005591 deg
  gyration rotation rate: 0.81877 deg/mm
  turn in 10 nm film: 8.1875 microdeg
hypothetical indices a, b, c: [2.15864 2.09951 2.1137 ]
  optic axes from a, in ab plane: +/-29.8497 deg
  rotations on the two axes: 0.69713, -0.69713 deg/mm
  angular half-width of nearly circular modes: 0.002811 deg
zeta_ab change, O polarizability +10%: -41.25 %
zeta_ab change, Hf polarizability +50%: 260.94 %
zeta_ab change, O1 x +0.01: 23.35 %
zeta_ab change, O1 z +0.01: 108.26 %
second-order change of eta, static dipole part: 3.750e-07
ratio (a/wavelength)^2: 6.826e-07
first interface echo, relative amplitude in air: 0.1290
all tests passed
```
